# Why exact Kohn-Sham band edges need not give the Schottky barrier: verification in Python

```python
"""
Result under test: the exact Kohn-Sham (KS) potential of a metal-semiconductor
contact reproduces the density but not the two barriers
    phi_p = E_F - E_v (holes),  phi_n = E_c - E_F (electrons).
The barrier errors add up to Delta = (quasiparticle gap) - (KS gap).

Model, energies in eV, E_F = 0: semiconductor cell of two sites (hopping T_S,
repulsion U, site energy -U/2 + s), metal chain (hopping T_M, no repulsion),
contact hopping lam.  R = sqrt(U^2 + 16 T_S^2).
c is the constant KS potential in the semiconductor, relative to the metal.
K(phi) = integral over empty metal levels of (end-site weight)/(phi + energy)^2.
Exact side: full diagonalization and numerical inversion of the density.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

T_S, U, T_M, SHIFT, LAM = 0.5, 4.6, 2.0, 1.0, 0.05
T_CELL = 0.2                      # hopping between cells in the slab check
R = np.sqrt(U**2 + 16 * T_S**2)
A_MAIN = (1 + 4 * T_S / R) / 2    # weight of the edge pole
B_SIDE = 1 - A_MAIN               # weight of the satellite pole
GAP = R - 2 * T_S
DELTA = R - 4 * T_S


def states(sites, n):
    if n < 0:
        return []
    return [sum(1 << i for i in k) for k in combinations(range(sites), n)]


def annihilators(sites, n):
    """Matrices of c_i from n to n-1 fermions of one spin."""
    upper, lower = states(sites, n), states(sites, n - 1)
    index = {b: k for k, b in enumerate(lower)}
    ops = np.zeros((sites, len(lower), len(upper)))
    for col, b in enumerate(upper):
        for i in range(sites):
            if b >> i & 1:
                sign = (-1) ** bin(b & ((1 << i) - 1)).count("1")
                ops[i, index[b ^ (1 << i)], col] = sign
    return ops


def spin_part(h, n):
    sites = len(h)
    ops = annihilators(sites, n)
    dim = ops.shape[2]
    one = np.zeros((dim, dim))
    for i in range(sites):
        for j in range(sites):
            if h[i, j] != 0:
                one += h[i, j] * ops[i].T @ ops[j]
    occ = np.array([[b >> i & 1 for i in range(sites)]
                    for b in states(sites, n)], dtype=float)
    return one, occ


def diagonalize(h, u, n_up, n_dn):
    """All energies and states, and the ground-state site density."""
    h_up, occ_up = spin_part(h, n_up)
    h_dn, occ_dn = spin_part(h, n_dn)
    ham = np.kron(h_up, np.eye(len(h_dn))) + np.kron(np.eye(len(h_up)), h_dn)
    ham += np.diag(((occ_up * u) @ occ_dn.T).ravel())
    e, vec = np.linalg.eigh(ham)
    prob = vec[:, 0].reshape(len(h_up), len(h_dn)) ** 2
    return e, vec, prob.sum(1) @ occ_up + prob.sum(0) @ occ_dn


def chain(hops):
    return -np.diag(hops, 1) - np.diag(hops, -1)


def with_semiconductor(hopping, n_semi, s):
    """Add site energies and repulsion on the first n_semi sites."""
    on = np.zeros(len(hopping))
    on[:n_semi] = 1.0
    return hopping + np.diag(on * (s - U / 2)), on * U


def ks_density(hopping, v, n_occ):
    e, phi = np.linalg.eigh(hopping + np.diag(v))
    return e, phi, 2 * (phi[:, :n_occ] ** 2).sum(1)


def density_response(e, phi, n_occ):
    chi = np.zeros((len(e), len(e)))
    for o in range(n_occ):
        for a in range(n_occ, len(e)):
            pair = phi[:, o] * phi[:, a]
            chi += 4 * np.outer(pair, pair) / (e[o] - e[a])
    return chi


def invert_density(hopping, target, n_occ, n_semi):
    """Exact KS potential by damped Newton; mean metal potential set to 0."""
    v = np.zeros(len(target))
    for _ in range(100):
        e, phi, n = ks_density(hopping, v, n_occ)
        res = n - target
        if np.abs(res).max() < 1e-12:
            break
        chi = density_response(e, phi, n_occ)
        step = np.zeros(len(v))
        step[:-1] = -np.linalg.solve(chi[:-1, :-1], res[:-1])
        size = 1.0
        while size > 1e-7:
            trial = ks_density(hopping, v + size * step, n_occ)[2] - target
            if np.linalg.norm(trial) < np.linalg.norm(res):
                break
            size /= 2
        v = v + size * step
    v = v - v[n_semi:].mean()
    e, phi, n = ks_density(hopping, v, n_occ)
    assert np.abs(n - target).max() < 1e-11
    # only a uniform shift leaves the density unchanged: v is unique
    curv = np.linalg.eigvalsh(density_response(e, phi, n_occ))
    assert np.sum(curv < -1e-7) == len(v) - 1
    semi = (phi[:n_semi] ** 2).sum(0) > 0.5
    level = np.arange(len(e))
    p_edge = -e[semi & (level < n_occ)].max()
    n_edge = e[semi & (level >= n_occ)].min()
    return v, p_edge, n_edge


def k_infinite(phi):
    """Semi-infinite chain, energy written as phi*(exp(x)-1)."""
    w = 2 * T_M

    def f(x):
        en = phi * np.expm1(x)
        rho = 2 / (np.pi * w**2) * np.sqrt(max(w**2 - en**2, 0.0))
        return rho * np.exp(-x) / phi
    return quad(f, 0, np.log1p(w / phi), limit=200)[0]


def k_finite(length):
    e, phi = np.linalg.eigh(chain(np.full(length - 1, T_M)))
    en, weight = e[e > 0], phi[0, e > 0] ** 2
    return lambda x: float(np.sum(weight / (x + en) ** 2))


def true_barriers(s):
    return GAP / 2 - s, GAP / 2 + s


def true_charge(s, k):
    """Electrons gained by the cell, divided by lam^2."""
    p, n = true_barriers(s)
    return (A_MAIN * (k(n) - k(p))
            + B_SIDE * (k(n + 2 * T_S) - k(p + 2 * T_S)))


def ks_constant(s, k):
    goal = true_charge(s, k)
    edge = T_S - 1e-6
    return brentq(lambda c: k(T_S + c) - k(T_S - c) - goal, -edge, edge,
                  xtol=1e-13)


# --- isolated cell: removal and addition energies from diagonalization
h_cell, u_cell = with_semiconductor(chain([T_S]), 2, SHIFT)
e1 = diagonalize(h_cell, u_cell, 0, 1)[0][0]
e2 = diagonalize(h_cell, u_cell, 1, 1)[0][0]
e3 = diagonalize(h_cell, u_cell, 2, 1)[0][0]
phi_p, phi_n = true_barriers(SHIFT)
assert abs(e1 - e2 - phi_p) < 1e-10 and abs(e3 - e2 - phi_n) < 1e-10

# --- joined system: one cell and four metal sites, exact density inverted
k4 = k_finite(4)
c4 = ks_constant(SHIFT, k4)
misfit = []
for lam in (LAM, LAM / 2):
    hop = chain([T_S, lam, T_M, T_M, T_M])
    h_all, u_all = with_semiconductor(hop, 2, SHIFT)
    e_all, vec_all, dens = diagonalize(h_all, u_all, 3, 3)
    v_ks, p_inv, n_inv = invert_density(hop, dens, 3, 2)
    misfit.append(abs(p_inv - (T_S - c4)) + abs(n_inv - (T_S + c4)))
    if lam == LAM:
        charge_ed = dens[:2].sum() - 2
        charge_pt = lam**2 * true_charge(SHIFT, k4)
        p_ed, n_ed = p_inv, n_inv
        ground = vec_all[:, 0].reshape(20, 20)
        e_rem, v_rem, _ = diagonalize(h_all, u_all, 2, 3)
        e_add, v_add, _ = diagonalize(h_all, u_all, 4, 3)
        amp_rem = v_rem.T @ (annihilators(6, 3)[0] @ ground).ravel()
        amp_add = v_add.T @ (annihilators(6, 4)[0].T @ ground).ravel()
        pole_p = e_rem[np.argmax(amp_rem**2)] - e_all[0]
        pole_n = e_add[np.argmax(amp_add**2)] - e_all[0]
        w_rem, w_add = np.max(amp_rem**2), np.max(amp_add**2)
assert abs(charge_ed / charge_pt - 1) < 0.02
assert misfit[0] < 0.03 and misfit[1] < 0.35 * misfit[0] + 1e-4
assert abs(pole_p - phi_p) < 0.01 and abs(pole_n - phi_n) < 0.01
assert abs(w_rem - A_MAIN / 2) < 0.03 and abs(w_add - A_MAIN / 2) < 0.03
delta_ed = (pole_p + pole_n) - (p_ed + n_ed)
assert abs(delta_ed - DELTA) < 0.03

# --- semi-infinite metal, and its convergence with chain length
c_inf = ks_constant(SHIFT, k_infinite)
p_ks, n_ks = T_S - c_inf, T_S + c_inf
shift_100 = ks_constant(SHIFT, k_finite(100)) - c_inf
shift_400 = ks_constant(SHIFT, k_finite(400)) - c_inf
assert abs(shift_400) < 1e-3 and abs(shift_400) < abs(shift_100)
hop_long = chain(np.r_[T_S, 0.02, np.full(399, T_M)])
v_long = np.r_[c_inf, c_inf, np.zeros(400)]
q_long = ks_density(hop_long, v_long, 201)[2][:2].sum() - 2
q_rule = 0.02**2 * (k_infinite(n_ks) - k_infinite(p_ks))
assert abs(q_long / q_rule - 1) < 0.02

# --- Fermi level close to an edge, and potential change across the gap
near = 0.001
s_hi, s_lo = GAP / 2 - near, -(GAP / 2 - near)
c_hi, c_lo = ks_constant(s_hi, k_infinite), ks_constant(s_lo, k_infinite)
ratio = (T_S - c_hi) / near
assert abs(ratio * A_MAIN - 1) < 0.01
hxc_change = (c_hi - s_hi) - (c_lo - s_lo)
assert abs(hxc_change + DELTA) < 0.01

# --- symmetric contact, strong coupling, two cells: KS potential is flat
hop_sym = chain([T_S, T_CELL, T_S, 1.0, T_M])
dens_sym = diagonalize(*with_semiconductor(hop_sym, 4, 0.0), 3, 3)[2]
flat_sym = ks_density(hop_sym, np.zeros(6), 3)[2]
assert np.abs(dens_sym - flat_sym).max() < 1e-10

# --- two-cell slab away from symmetry
hop_slab = chain([T_S, T_CELL, T_S, LAM, T_M])
dens_slab = diagonalize(*with_semiconductor(hop_slab, 4, SHIFT), 3, 3)[2]
v_slab, p_slab_ks, n_slab_ks = invert_density(hop_slab, dens_slab, 3, 4)
h4, u4 = with_semiconductor(chain([T_S, T_CELL, T_S]), 4, SHIFT)
e4 = diagonalize(h4, u4, 2, 2)[0][0]
p_slab = diagonalize(h4, u4, 1, 2)[0][0] - e4
n_slab = diagonalize(h4, u4, 3, 2)[0][0] - e4
spread = np.ptp(v_slab[:4])
bare = np.linalg.eigvalsh(chain([T_S, T_CELL, T_S]))
assert spread < 0.1
assert abs(p_slab_ks + n_slab_ks - (bare[2] - bare[1])) < 0.05
delta_slab = p_slab + n_slab - p_slab_ks - n_slab_ks
assert delta_slab > 2

# --- sizes of neglected effects; rough NiO-like inputs
q, eps0 = sc.e, sc.epsilon_0
EPS_STATIC, EPS_FAST, MASS, TEMP = 12.0, 5.0, 1.0, 300.0
ACC_CM3, DIST_NM = 1e18, 1.0
acc, m = ACC_CM3 * 1e6, MASS * sc.m_e
kt = sc.k * TEMP / q
n_val = 2 * (m * sc.k * TEMP / (2 * np.pi * sc.hbar**2)) ** 1.5
bulk_depth = kt * np.log(n_val / acc)
bending = phi_p - bulk_depth
width = np.sqrt(2 * EPS_STATIC * eps0 * bending / (q * acc))
field = 2 * bending / width
image = q / (16 * np.pi * EPS_FAST * eps0 * DIST_NM * 1e-9)
lowering = np.sqrt(q * field / (4 * np.pi * EPS_FAST * eps0))
e00 = sc.hbar / 2 * np.sqrt(acc / (m * EPS_STATIC * eps0))
rho_p = 2 / (np.pi * (2 * T_M) ** 2) * np.sqrt((2 * T_M) ** 2 - phi_p**2)
broad = 2 * np.pi * LAM**2 * A_MAIN / 2 * rho_p

print(f"Inputs: t={T_S}, U={U}, t_m={T_M}, s={SHIFT}, lambda={LAM} eV")
print(f"R = {R:.4f} eV; pole weights a = {A_MAIN:.4f}, b = {B_SIDE:.4f}")
print(f"Cell energies E(1), E(2), E(3) = {e1:.4f}, {e2:.4f}, {e3:.4f} eV")
print(f"Quasiparticle gap = {GAP:.4f} eV; KS gap = {2*T_S:.4f} eV")
print(f"Delta = {DELTA:.4f} eV")
print("MAIN RESULT, semi-infinite metal, weak contact:")
print(f" true charge / lambda^2 = "
      f"{true_charge(SHIFT, k_infinite):.5f} electrons/eV^2")
print(f" KS constant c = {c_inf:.4f} eV")
print(f" hole barrier: true {phi_p:.4f}, KS {p_ks:.4f}, "
      f"true-KS {phi_p-p_ks:.4f} eV")
print(f" electron barrier: true {phi_n:.4f}, KS {n_ks:.4f}, "
      f"true-KS {phi_n-n_ks:.4f} eV")
print(f" change of c, 100-site metal = {shift_100:.2e} eV")
print(f" change of c, 400-site metal = {shift_400:.2e} eV")
print("FERMI LEVEL SWEEP (eV): s, true p, KS p, true n, KS n")
for s in (0.0, 0.5, 1.0, 1.5, 1.9, 1.99):
    c = ks_constant(s, k_infinite)
    p, n = true_barriers(s)
    print(f" {s:.2f}  {p:.4f}  {T_S-c:.4f}  {n:.4f}  {T_S+c:.4f}")
print(f"At true p = {near} eV: KS p / true p = {ratio:.4f}; "
      f"1/a = {1/A_MAIN:.4f}")
print(f"Hxc potential change across the gap = {hxc_change:.4f} eV")
print("EXACT DIAGONALIZATION, one cell + 4 metal sites:")
print(f" cell charge gain: exact {charge_ed:.5e}, "
      f"second order {charge_pt:.5e} electrons")
print(f" removal, addition poles = {pole_p:.4f}, {pole_n:.4f} eV")
print(f" their weights = {w_rem:.4f}, {w_add:.4f}")
print(f" KS p, n by inversion = {p_ed:.4f}, {n_ed:.4f} eV")
print(f" KS p, n by charge rule = {T_S-c4:.4f}, {T_S+c4:.4f} eV")
print(f" summed misfit at lambda, lambda/2 = "
      f"{misfit[0]:.2e}, {misfit[1]:.2e} eV")
print(f" Delta from poles and inversion = {delta_ed:.4f} eV")
print(f"TWO-CELL SLAB + 2 metal sites, inter-cell hopping {T_CELL} eV:")
print(f" true p, n (isolated slab) = {p_slab:.4f}, {n_slab:.4f} eV")
print(f" KS p, n by inversion = {p_slab_ks:.4f}, {n_slab_ks:.4f} eV")
print(f" Delta = {delta_slab:.4f} eV; KS potential spread = {spread:.2e} eV")
print(f" gap change from inter-cell hopping = {p_slab+n_slab-GAP:.4f} eV")
print("NEGLECTED EFFECTS, rough NiO-like inputs:")
print(f" permittivity static {EPS_STATIC}, fast {EPS_FAST}; "
      f"mass {MASS} m_e; T {TEMP} K")
print(f" acceptors {ACC_CM3:.1e} cm^-3, all ionized")
print(f" contact broadening, singlet channel only (full width) = {broad:.2e} eV")
print(f" image shift of each edge at {DIST_NM} nm = {image:.4f} eV")
print(f" bulk E_F - E_v = {bulk_depth:.4f} eV; bending = {bending:.4f} eV")
print(f" depletion width = {width*1e9:.2f} nm; "
      f"peak field = {field*1e-8:.3f} MV/cm")
print(f" image-force lowering = {lowering:.4f} eV")
print(f" tunnelling energy E00 = {e00:.5f} eV; kT = {kt:.5f} eV")
print("PASS")
```

Printed output:

```
Inputs: t=0.5, U=4.6, t_m=2.0, s=1.0, lambda=0.05 eV
R = 5.0160 eV; pole weights a = 0.6994, b = 0.3006
Cell energies E(1), E(2), E(3) = -1.8000, -2.8080, 0.2000 eV
Quasiparticle gap = 4.0160 eV; KS gap = 1.0000 eV
Delta = 3.0160 eV
MAIN RESULT, semi-infinite metal, weak contact:
 true charge / lambda^2 = -0.07222 electrons/eV^2
 KS constant c = 0.0576 eV
 hole barrier: true 1.0080, KS 0.4424, true-KS 0.5656 eV
 electron barrier: true 3.0080, KS 0.5576, true-KS 2.4504 eV
 change of c, 100-site metal = 7.92e-04 eV
 change of c, 400-site metal = 5.14e-05 eV
FERMI LEVEL SWEEP (eV): s, true p, KS p, true n, KS n
 0.00  2.0080  0.5000  2.0080  0.5000
 0.50  1.5080  0.4769  2.5080  0.5231
 1.00  1.0080  0.4424  3.0080  0.5576
 1.50  0.5080  0.3607  3.5080  0.6393
 1.90  0.1080  0.1323  3.9080  0.8677
 1.99  0.0180  0.0251  3.9980  0.9749
At true p = 0.001 eV: KS p / true p = 1.4279; 1/a = 1.4299
Hxc potential change across the gap = -3.0168 eV
EXACT DIAGONALIZATION, one cell + 4 metal sites:
 cell charge gain: exact -1.15466e-04, second order -1.15463e-04 electrons
 removal, addition poles = 1.0053, 3.0079 eV
 their weights = 0.3456, 0.3482
 KS p, n by inversion = 0.3414, 0.6578 eV
 KS p, n by charge rule = 0.3418, 0.6582 eV
 summed misfit at lambda, lambda/2 = 7.96e-04, 1.99e-04 eV
 Delta from poles and inversion = 3.0140 eV
TWO-CELL SLAB + 2 metal sites, inter-cell hopping 0.2 eV:
 true p, n (isolated slab) = 0.9050, 2.9050 eV
 KS p, n by inversion = 0.1841, 0.6355 eV
 Delta = 2.9904 eV; KS potential spread = 1.39e-04 eV
 gap change from inter-cell hopping = -0.2059 eV
NEGLECTED EFFECTS, rough NiO-like inputs:
 permittivity static 12.0, fast 5.0; mass 1.0 m_e; T 300.0 K
 acceptors 1.0e+18 cm^-3, all ionized
 contact broadening, singlet channel only (full width) = 8.46e-04 eV
 image shift of each edge at 1.0 nm = 0.0720 eV
 bulk E_F - E_v = 0.0833 eV; bending = 0.9247 eV
 depletion width = 35.02 nm; peak field = 0.528 MV/cm
 image-force lowering = 0.1233 eV
 tunnelling energy E00 = 0.00536 eV; kT = 0.02585 eV
PASS
```
